# Inferring film stress from the height of a straight buckle: a program that tests the result

```python
"""Compressive stress inferred from a straight buckle in a thin film.

Result under test:
    S = (pi^2 M / 12) (h/b)^2 [1 + (3/4) (d/h)^2]
S: compressive stress across the ridge before buckling (positive number)
M: plane-strain modulus E/(1-nu^2); h: film thickness
b: half-width of the buckle; d: crest height; nu: Poisson ratio
Sc: uniform membrane compression left across the ridge after buckling
Lengths are in micrometres and stresses in GPa throughout.
"""
import numpy as np
from numpy.polynomial import Legendre, Polynomial
from scipy.integrate import solve_ivp
from scipy.linalg import eigh
from scipy.optimize import fsolve, minimize_scalar

M, nu = 200.0, 0.25
b, h, d = 5.0, 0.1, 0.5
D = M * h**3 / 12


def critical_stress(half_width, thickness):
    return np.pi**2 * M * thickness**2 / (12 * half_width**2)


def inferred_stress(half_width, thickness, height):
    return critical_stress(half_width, thickness) * (
        1 + 0.75 * (height / thickness)**2)


Sc = critical_stress(b, h)
S = inferred_stress(b, h, d)
stretch_part = M * np.pi**2 * d**2 / (16 * b**2)
assert abs(S - Sc - stretch_part) < 1e-10

# Polynomial basis on the strip; quadrature is exact for its products.
nodes, weights = np.polynomial.legendre.leggauss(60)
x, wx = b * nodes, b * weights


def basis(count, power):
    """Values, first and second x-derivatives; zero of order power at edges."""
    edge = Polynomial([1, 0, -1])**power
    edge = edge.convert(kind=Legendre)
    functions = [edge * Legendre.basis(j) for j in range(count)]
    tables = [np.array([f(nodes) for f in functions]).T]
    for order in (1, 2):
        tables.append(np.array([f.deriv(order)(nodes)
                                for f in functions]).T / b**order)
    return tables


def gram(left, right):
    return left.T @ (wx[:, None] * right)


# Stress at which the flat film can buckle into a straight ridge, from the
# energy quotient and without using the cosine shape.
W0, W1, W2 = basis(12, 2)
Sc_numeric = eigh(D * gram(W2, W2), h * gram(W1, W1), eigvals_only=True)[0]
assert abs(Sc_numeric / Sc - 1) < 1e-7


def finite_rotation_rod(half_width, thickness, height):
    """Pre-buckle stress and edge curvature without a small-slope limit."""
    stiffness = M * thickness**3 / 12
    strain_scale = inferred_stress(half_width, thickness, height) / M
    load_scale = critical_stress(half_width, thickness) * thickness
    curvature_scale = np.pi**2 * height / (2 * half_width**2)

    def mismatch(unknown):
        load = unknown[0] * load_scale
        edge_curvature = unknown[1] * curvature_scale
        natural = half_width * (1 + unknown[2] * strain_scale)

        def slope(t, state):
            angle, curvature = state[0], state[1]
            strain = -load * np.cos(angle) / (M * thickness)
            return natural * np.array([
                curvature,
                -load * (1 + strain) * np.sin(angle) / stiffness,
                strain * np.cos(angle) - 2 * np.sin(angle / 2)**2,
                (1 + strain) * np.sin(angle)])

        end = solve_ivp(slope, (0, 1), [0, edge_curvature, 0, 0],
                        method="DOP853", rtol=1e-11, atol=1e-13).y[:, -1]
        return [end[0] * 2 * half_width / (np.pi * height),
                (end[2] + natural - half_width) / (half_width * strain_scale),
                end[3] / height - 1]

    solution = fsolve(mismatch, [1.0, 1.0, 1.0], xtol=1e-11, epsfcn=1e-12)
    assert max(abs(np.array(mismatch(solution)))) < 1e-7
    natural = half_width * (1 + solution[2] * strain_scale)
    return M * (natural - half_width) / natural, solution[1] * curvature_scale


S_rod, edge_curvature = finite_rotation_rod(b, h, d)
S_wide, _ = finite_rotation_rod(10 * b, h, d)
error_wide = S_wide / inferred_stress(10 * b, h, d) - 1
# Finite slopes should matter at the order of the maximum slope squared.
max_slope = np.pi * d / (2 * b)
assert abs(S_rod / S - 1) < max_slope**2
assert abs(error_wide) < 3e-4

bending_stress = M * (h / 2) * np.pi**2 * d / (2 * b**2)
assert abs(M * h / 2 * edge_curvature / bending_stress - 1) < 0.03
crest_tension = bending_stress - Sc

# Logarithmic sensitivities from finite differences and from the formula.
step = 1e-5
values = np.array([b, h, d])
sensitivity = []
for i in range(3):
    up, down = values.copy(), values.copy()
    up[i] *= np.exp(step)
    down[i] *= np.exp(-step)
    sensitivity.append(np.log(inferred_stress(*up) / inferred_stress(*down))
                       / (2 * step))
assert np.allclose(sensitivity, [-2, 2 * Sc / S, 2 * (1 - Sc / S)], atol=1e-7)

# Ripples along y on the straight ridge, with fixed clamped edges:
# u = U(x) cos(ky), v = V(x) sin(ky), w = W(x) cos(ky).
ridge_slope = -np.pi * d / (2 * b) * np.sin(np.pi * x / b)
ridge_curv = -np.pi**2 * d / (2 * b**2) * np.cos(np.pi * x / b)


def ripple_matrices(k, count):
    """Energy matrix without load along y, and the matrix of that load."""
    A0, A1, _ = basis(count, 1)
    B0, B1, B2 = basis(count, 2)
    zero = np.zeros_like(A0)
    s = ridge_slope[:, None]
    ex = np.hstack([A1, zero, s * B1])
    ey = np.hstack([zero, k * A0, zero])
    shear = np.hstack([-k * A0, A1, -k * s * B0])
    bend = np.hstack([zero, zero, B2 - k**2 * B0])
    tilt = np.hstack([zero, zero, B1])
    lift = np.hstack([zero, zero, B0])
    energy = M * h * (gram(ex, ex) + gram(ey, ey)
                      + nu * (gram(ex, ey) + gram(ey, ex))
                      + (1 - nu) / 2 * gram(shear, shear))
    energy += D * gram(bend, bend) - Sc * h * gram(tilt, tilt)
    return energy, h * k**2 * gram(lift, lift)


def bearable_compression(k, count=14):
    """Compression along the ridge at which ripple k costs no energy."""
    energy, load = ripple_matrices(k, count)
    m = 2 * count
    reduced = energy[m:, m:] - energy[m:, :m] @ np.linalg.solve(
        energy[:m, :m], energy[:m, m:])
    reduced = (reduced + reduced.T) / 2
    return eigh(reduced, load[m:, m:], eigvals_only=True)[0]


# Check the ripple energy against the full nonlinear plate energy.
count, k_test, Sy_test = 6, 2.0 / b, 0.9
rng = np.random.default_rng(4)
cu, cv, cw = rng.normal(size=(3, count)) * np.array([[0.02], [0.02], [0.1]])
A0, A1, _ = basis(count, 1)
B0, B1, B2 = basis(count, 2)
phase = 2 * np.pi * np.arange(16) / 16
cosine, sine = np.cos(phase)[None, :], np.sin(phase)[None, :]


def column(table, coefficients):
    return (table @ coefficients)[:, None]


def plate_energy(t):
    """Energy per unit ridge length, averaged over one ripple period."""
    k = k_test
    u_x0 = (S - Sc) / M - ridge_slope[:, None]**2 / 2
    u_x = u_x0 + t * column(A1, cu) * cosine
    u_y = -t * k * column(A0, cu) * sine
    v_x = t * column(A1, cv) * sine
    v_y = t * k * column(A0, cv) * cosine
    w_x = ridge_slope[:, None] + t * column(B1, cw) * cosine
    w_y = -t * k * column(B0, cw) * sine
    w_xx = ridge_curv[:, None] + t * column(B2, cw) * cosine
    w_yy = -t * k**2 * column(B0, cw) * cosine
    w_xy = -t * k * column(B1, cw) * sine
    ex, ey = u_x + w_x**2 / 2, v_y + w_y**2 / 2
    shear = u_y + v_x + w_x * w_y
    density = M * h / 2 * (ex**2 + ey**2 + 2 * nu * ex * ey
                           + (1 - nu) / 2 * shear**2)
    density -= h * (S * ex + Sy_test * ey)
    density += D / 2 * ((w_xx + w_yy)**2
                        - 2 * (1 - nu) * (w_xx * w_yy - w_xy**2))
    return float(wx @ density.mean(axis=1))


def second_difference(t):
    return (plate_energy(t) + plate_energy(-t) - 2 * plate_energy(0)) / t**2


# The energy is quartic in t, so this combination has no truncation error.
direct = (4 * second_difference(0.5) - second_difference(1.0)) / 3
energy, load = ripple_matrices(k_test, count)
vector = np.concatenate([cu, cv, cw])
P_test = Sy_test - nu * (S - Sc)
from_matrix = vector @ (energy - P_test * load) @ vector / 2
assert abs(direct / from_matrix - 1) < 1e-6

# Weakest ripple, and the matching pre-buckle stress along the ridge.
scan = np.linspace(0.3, 8.0, 60) / b
limits = [bearable_compression(k) for k in scan]
lowest = int(np.argmin(limits))
assert 0 < lowest < len(scan) - 1
best = minimize_scalar(bearable_compression, method="bounded",
                       bounds=(scan[lowest - 1], scan[lowest + 1]))
P_limit, k_limit = best.fun, best.x
assert abs(bearable_compression(k_limit, 10) / P_limit - 1) < 2e-3
Sy_limit = P_limit + nu * (S - Sc)
P_equal = S - nu * (S - Sc)
assert Sy_limit < S  # an equi-biaxial film would not keep this ridge straight

# Edge compliance counted only as a longer b, which leaves out the inward
# motion of the edges and so underestimates it; rough size of a thermal change.
S_soft_edge = inferred_stress(b + h, h, d)
mismatch_per_K, temperature_change = 1e-6, 100.0
thermal_stress = M * (1 + nu) * mismatch_per_K * temperature_change

print(f"Half-width b: {b:.1f} um")
print(f"Crest height d: {d:.1f} um")
print(f"Film thickness h: {1000*h:.0f} nm")
print(f"Plane-strain modulus M: {M:.0f} GPa")
print(f"Poisson ratio nu: {nu:.2f}")
print(f"Height over thickness d/h: {d/h:.1f}")
print(f"Thickness over half-width h/b: {h/b:.3f}")
print(f"Stress left across ridge Sc, formula: {Sc:.5f} GPa")
print(f"Stress left across ridge Sc, eigenvalue: {Sc_numeric:.5f} GPa")
print(f"Bracket 1 + (3/4)(d/h)^2: {S/Sc:.2f}")
print(f"Released strain (S-Sc)/M: {100*(S-Sc)/M:.4f} percent")
print(f"Stretching part S-Sc: {stretch_part:.4f} GPa")
print(f"Inferred stress S: {S:.4f} GPa = {1000*S:.0f} MPa")
print(f"Log sensitivity of S to b: {sensitivity[0]:.3f}")
print(f"Log sensitivity of S to h: {sensitivity[1]:.3f}")
print(f"Log sensitivity of S to d: {sensitivity[2]:.3f}")
print(f"Maximum slope: {max_slope:.4f}")
print(f"S from finite-rotation rod: {S_rod:.4f} GPa")
print(f"Rod relative to formula: {100*(S_rod/S-1):.3f} percent")
print(f"Same, ten times wider buckle: {100*error_wide:.5f} percent")
print(f"Peak bending stress: {bending_stress:.3f} GPa")
print(f"Tension on upper face at crest: {crest_tension:.3f} GPa")
print(f"S with b longer by one h: {S_soft_edge:.4f} GPa")
print(f"Change from that: {100*(S_soft_edge/S-1):.2f} percent")
print(f"Rough expansion mismatch: {1e6*mismatch_per_K:.1f} ppm/K")
print(f"Temperature change: {temperature_change:.0f} K")
print(f"Thermal stress change: {thermal_stress:.4f} GPa")
print(f"Thermal change over S: {100*thermal_stress/S:.2f} percent")
print(f"Largest bearable P along ridge: {P_limit:.3f} GPa")
print(f"Wavelength of weakest ripple: {2*np.pi/k_limit:.2f} um")
print(f"P if film were equi-biaxial: {P_equal:.3f} GPa")
print(f"Limit on pre-buckle stress along ridge: {Sy_limit:.3f} GPa")
print(f"That limit over S: {Sy_limit/S:.3f}")
print("all good")
```

Output:

```
Half-width b: 5.0 um
Crest height d: 0.5 um
Film thickness h: 100 nm
Plane-strain modulus M: 200 GPa
Poisson ratio nu: 0.25
Height over thickness d/h: 5.0
Thickness over half-width h/b: 0.020
Stress left across ridge Sc, formula: 0.06580 GPa
Stress left across ridge Sc, eigenvalue: 0.06580 GPa
Bracket 1 + (3/4)(d/h)^2: 19.75
Released strain (S-Sc)/M: 0.6169 percent
Stretching part S-Sc: 1.2337 GPa
Inferred stress S: 1.2995 GPa = 1299 MPa
Log sensitivity of S to b: -2.000
Log sensitivity of S to h: 0.101
Log sensitivity of S to d: 1.899
Maximum slope: 0.1571
S from finite-rotation rod: 1.2877 GPa
Rod relative to formula: -0.907 percent
Same, ten times wider buckle: -0.00916 percent
Peak bending stress: 0.987 GPa
Tension on upper face at crest: 0.921 GPa
S with b longer by one h: 1.2490 GPa
Change from that: -3.88 percent
Rough expansion mismatch: 1.0 ppm/K
Temperature change: 100 K
Thermal stress change: 0.0250 GPa
Thermal change over S: 1.92 percent
Largest bearable P along ridge: 0.370 GPa
Wavelength of weakest ripple: 10.12 um
P if film were equi-biaxial: 0.991 GPa
Limit on pre-buckle stress along ridge: 0.678 GPa
That limit over S: 0.522
all good
```
